**Transport and quantum lifetimes of graphene with short-range scalar disorder**

The program tests $1/\tau_q=Wk/(2\hbar^2v)$ and $1/\tau_{tr}=Wk/(4\hbar^2v)$, hence $\tau_{tr}=2\tau_q$. Here $k$ is the Fermi wavenumber, $v$ the Dirac velocity and $W=n_iU_0^2$, with $n_i$ the scatterer density and $U_0$ the integrated potential of one scatterer. It asserts that a collision matrix built from numerically diagonalized states reproduces both lifetimes and the conductivity, and that the ratio stays within 0.5% of 2 in both valleys of a honeycomb lattice. It also asserts a ratio of 1 for a potential on one sublattice, and the Bessel-function formula for Gaussian scatterers, which phase shifts of a weak scatterer confirm within 0.5%. Waves propagated through random potentials give a ratio of 1.93, within the asserted margin of 0.35 around 2 that allows for finite sampling and finite disorder strength. For the example the output shows lifetimes of 122 fs and 244 fs and a mobility of about 21 000 cm²/Vs. The remaining lines size finite range, stronger scattering, screening, charged impurities, lattice warping and acoustic phonons. Those marked "exact" use the exact phase shifts of one scatterer and treat the scatterers as independent. The values for screening and charged impurities are Born estimates, with the charges in the graphene plane. The phonons are treated as static scalar disorder with an effective deformation potential.

## Program and output

```python
"""
Result under test: for graphene with weak, short-range, scalar disorder that
does not mix valleys, the transport lifetime is twice the quantum lifetime:
    1/tau_q  = W k / (2 hbar^2 v),    1/tau_tr = W k / (4 hbar^2 v).
Symbols: k Fermi wavenumber, v Dirac velocity, W = n_i U0^2 disorder strength,
n_i scatterer density, U0 space integral of one scatterer's potential,
xi range of a Gaussian scatterer, q wavenumber transfer.
Units inside the program: eV, nm, s.
"""
import numpy as np
from scipy import constants as const
from scipy import fft
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import iv, jv, yv

HBAR = const.hbar / const.e              # eV s
PLANCK = const.h / const.e               # eV s
KB = const.k / const.e                   # eV/K

# Chosen inputs (round values, rough regime of graphene on an oxide)
density_cm2 = 1.0e12
velocity = 1.0e15                        # nm/s
scatterer_density = 0.04                 # nm^-2
U0 = 1.0                                 # eV nm^2
xi = 1.0                                 # nm
bond = 0.142                             # nm, carbon-carbon distance
kappa = 2.5                              # mean dielectric constant, oxide/air
charged_density = 0.003                  # nm^-2
deformation = 18.0                       # eV, rough
sound = 2.0e4                            # m/s, rough
room = 300.0                             # K

hv = HBAR * velocity                     # eV nm
k_fermi = np.sqrt(np.pi * density_cm2 * 1e-14)
e_fermi = hv * k_fermi
W = scatterer_density * U0**2            # eV^2 nm^2

# Derived formulas
tau_q = 2 * HBAR * hv / (W * k_fermi)
tau_tr = 4 * HBAR * hv / (W * k_fermi)
sigma_quanta = 8 * hv**2 / W             # in e^2/h


def dirac(kx, ky):
    return hv * (kx - 1j * ky)


hopping = 2 * hv / (3 * bond)
K_POINT = 4 * np.pi / (3 * np.sqrt(3) * bond)
NEIGHBOURS = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                              [-np.sqrt(3) / 2, -0.5]])


def honeycomb(valley):
    """Sublattice-coupling element of the lattice, measured from a valley."""
    def element(kx, ky):
        return -hopping * sum(np.exp(1j * ((valley * K_POINT + kx) * d[0]
                                           + ky * d[1])) for d in NEIGHBOURS)
    return element


def fermi_contour(element, points=120):
    """Points, upper-band states, state weights and velocities at E_F."""
    step = 2 * np.pi / points
    angles = step * (np.arange(points) + 0.5)
    h = 1e-4
    ks, states, weights, speeds = [], [], [], []
    for a in angles:
        c, s = np.cos(a), np.sin(a)
        r = brentq(lambda p: abs(element(p * c, p * s)) - e_fermi,
                   0.5 * k_fermi, 1.5 * k_fermi, xtol=1e-14)
        kx, ky = r * c, r * s
        f = element(kx, ky)
        states.append(np.linalg.eigh(np.array([[0, f], [np.conj(f), 0]]))[1][:, 1])
        gx = (abs(element(kx + h, ky)) - abs(element(kx - h, ky))) / (2 * h)
        gy = (abs(element(kx, ky + h)) - abs(element(kx, ky - h))) / (2 * h)
        weights.append(r * step / (gx * c + gy * s) / (2 * np.pi)**2)
        speeds.append(gx / HBAR)
        ks.append((kx, ky))
    return (np.array(ks), np.array(states), np.array(weights),
            np.array(speeds), angles)


def boltzmann(contour, power, vertex=np.eye(2)):
    """Lifetimes and conductivity (e^2/h) from the full collision matrix."""
    ks, states, weights, vx, _ = contour
    q = np.linalg.norm(ks[:, None, :] - ks[None, :, :], axis=2)
    overlap = abs(states.conj() @ vertex @ states.T)**2
    rates = 2 * np.pi / HBAR * power(q) * overlap * weights[None, :]
    out = rates.sum(axis=1)
    total = weights.sum()
    # the last term fixes the free constant (particle number)
    matrix = np.diag(out) - rates + out.mean() * weights[None, :] / total
    g = np.linalg.solve(matrix, vx)
    quantum = total / np.sum(weights * out)
    transport = np.sum(weights * vx * g) / np.sum(weights * vx**2)
    return quantum, transport, PLANCK * 4 * np.sum(weights * vx * g)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def white(q):
    return W + 0 * q


# 1. Pseudospin overlap and its two angular means, from diagonalization
ring = fermi_contour(dirac)
theta = ring[4] - ring[4][0]
overlap_row = abs(ring[1].conj() @ ring[1][0])**2
assert np.allclose(overlap_row, np.cos(theta / 2)**2, atol=1e-10)
mean_q = overlap_row.mean()
mean_tr = (overlap_row * (1 - np.cos(theta))).mean()
assert close(mean_q, 0.5, 1e-9) and close(mean_tr, 0.25, 1e-9)

# 2. Outgoing rates and steady state of the collision matrix against the formulas
num_q, num_tr, num_sigma = boltzmann(ring, white)
assert close(num_q, tau_q, 1e-5) and close(num_tr, tau_tr, 1e-5)
assert close(num_sigma, sigma_quanta, 1e-5)

# 3. Real honeycomb lattice, both valleys (trigonal warping included)
lattice_ratio = []
for valley in (1, -1):
    contour = fermi_contour(honeycomb(valley))
    lq, lt, _ = boltzmann(contour, white)
    assert close(lq, tau_q, 0.02) and close(lt / lq, 2, 0.005)
    lattice_ratio.append(lt / lq)
radii = np.linalg.norm(contour[0], axis=1)
warping = (radii.max() - radii.min()) / radii.mean()

# 4. A potential on one sublattice only: the factor 2 must disappear
sq, st, _ = boltzmann(ring, white, np.diag([1.0, 0.0]))
one_site_ratio = st / sq
assert close(one_site_ratio, 1, 1e-6)

# 5. Gaussian scatterers of finite range
x = 2 * (k_fermi * xi)**2
range_formula = x * (1 + iv(0, x) / iv(1, x))
gq, gt, _ = boltzmann(ring, lambda q: W * np.exp(-(q * xi)**2))
range_ratio = gt / gq
assert close(range_ratio, range_formula, 1e-5)
assert abs(range_formula - (2 + x)) < x**2


# 6. Phase shifts of one Gaussian scatterer, no Born approximation
def partial_waves(strength, channels=5):
    """Quantum and transport lifetimes from exact phase shifts."""
    peak = strength / (2 * np.pi * xi**2)
    start, end = 1e-3 * xi, 8 * xi
    shifts = []
    for m in range(channels):
        def radial(r, y):
            eps = k_fermi - peak * np.exp(-r**2 / (2 * xi**2)) / hv
            return [m / r * y[0] - eps * y[1], eps * y[0] - (m + 1) / r * y[1]]
        first = (k_fermi - peak / hv) * start / (2 * m + 2)
        y = solve_ivp(radial, (start, end), [1.0, first], method="DOP853",
                      rtol=1e-10, atol=1e-13).y[:, -1]
        z = k_fermi * end
        shifts.append(np.arctan((y[0] * jv(m + 1, z) - y[1] * jv(m, z))
                                / (y[0] * yv(m + 1, z) - y[1] * yv(m, z))))
    # channels m and -m-1 share one phase shift; outer channels vanish
    d = np.array([0.0] + shifts[::-1] + shifts + [0.0])
    flux = scatterer_density * velocity / k_fermi
    return (1 / (4 * flux * np.sum(np.sin(d)**2)),
            1 / (2 * flux * np.sum(np.sin(np.diff(d))**2)))


weak = 0.01
wq, wt = partial_waves(weak)
assert close(wt / wq, range_formula, 0.005)
assert close(wq * weak**2, gq * U0**2, 0.01)
rep_q, rep_t = partial_waves(U0)
att_q, att_t = partial_waves(-U0)


# 7. Waves in random potentials: decay of mean amplitude and of velocity
def wave_decay(strength=0.04, samples=20, grid=128, mode=16, dt=0.4, steps=100):
    """Decay rates in units of v*k; strength is W/(hbar v)^2."""
    rng = np.random.default_rng(7)
    line = fft.fftfreq(grid) * grid / mode
    kx, ky = np.meshgrid(line, line, indexing="ij")
    kk = np.hypot(kx, ky)
    cosine = np.cos(kk * dt)
    sine = -1j * dt * np.sinc(kk * dt / np.pi)
    to_up, to_down = sine * (kx - 1j * ky), sine * (kx + 1j * ky)
    cell = 2 * np.pi * mode / grid
    amplitude = np.zeros(steps, complex)
    drift = np.zeros(steps)
    for _ in range(samples):
        pot = rng.normal(0, np.sqrt(strength) / cell, (grid, grid))
        kick = np.exp(-1j * dt * (pot - pot.mean()))
        psi = np.zeros((2, grid, grid), complex)
        psi[:, mode, 0] = np.sqrt(0.5)
        for n in range(steps):
            psi = fft.fft2(kick * fft.ifft2(psi, axes=(1, 2)), axes=(1, 2))
            psi = np.stack([cosine * psi[0] + to_up * psi[1],
                            cosine * psi[1] + to_down * psi[0]])
            amplitude[n] += psi[:, mode, 0].sum() * np.sqrt(0.5) / samples
            drift[n] += 2 * np.vdot(psi[0], psi[1]).real / samples
    t = dt * np.arange(1, steps + 1)
    rate_q = np.sum(-2 * t * np.log(abs(amplitude))) / np.sum(t**2)
    rate_tr = np.sum(-t * np.log(drift)) / np.sum(t**2)
    return rate_q, rate_tr, strength


wave_q, wave_tr, wave_w = wave_decay()
# tolerances: finite number of samples, and corrections of order 1/(k l)
assert close(wave_q, wave_w / 2, 0.20)
assert close(wave_tr, wave_w / 4, 0.20)
assert abs(wave_q / wave_tr - 2) < 0.35

# 8. Sizes of neglected effects for the example
coulomb = const.e / (2 * const.epsilon_0 * kappa) * 1e9      # eV nm
q_screen = coulomb * 2 * k_fermi / (np.pi * hv)
bq, bt, _ = boltzmann(ring, lambda q: W * (q / (q + q_screen))**2)
cq, ct, c_sigma = boltzmann(
    ring, lambda q: charged_density * (coulomb / (q + q_screen))**2)
cell_area = 1.5 * np.sqrt(3) * (bond * 1e-9)**2
sheet_mass = 2 * 12 * const.atomic_mass / cell_area          # kg/m^2
stiffness = sheet_mass * sound**2 / const.e * 1e-18          # eV/nm^2
W_phonon = deformation**2 * KB * room / stiffness
bloch_temperature = 2 * HBAR * sound * 1e9 * k_fermi / KB

sigma_S = sigma_quanta * const.e**2 / const.h
to_mobility = const.e**2 / const.h / (density_cm2 * const.e)
mobility = sigma_quanta * to_mobility
path = velocity * tau_tr

print(f"carrier density            {density_cm2:.2e} cm^-2")
print(f"Dirac velocity             {velocity*1e-9:.2e} m/s")
print(f"scatterer density          {scatterer_density*1e14:.2e} cm^-2")
print(f"scatterer strength U0      {U0:.2f} eV nm^2")
print(f"scatterer range xi         {xi:.2f} nm")
print(f"scatterer peak potential   {U0/(2*np.pi*xi**2):.3f} eV")
print(f"hbar v                     {hv:.4f} eV nm")
print(f"W = n_i U0^2               {W:.4f} eV^2 nm^2")
print(f"Fermi wavenumber           {k_fermi:.4f} nm^-1")
print(f"1/k_F                      {1/k_fermi:.2f} nm")
print(f"Fermi energy               {e_fermi:.4f} eV")
print(f"DOS per spin and valley    {k_fermi/(2*np.pi*hv):.5f} /(eV nm^2)")
print(f"mean overlap               {mean_q:.6f}")
print(f"mean overlap*(1-cos)       {mean_tr:.6f}")
print(f"quantum lifetime           {tau_q*1e15:.1f} fs")
print(f"transport lifetime         {tau_tr*1e15:.1f} fs")
print(f"ratio, collision matrix    {num_tr/num_q:.6f}")
print(f"level width hbar/(2 tau_q) {HBAR/(2*tau_q)*1e3:.2f} meV")
print(f"transport mean free path   {path:.1f} nm")
print(f"k_F l                      {k_fermi*path:.1f}")
print(f"conductivity               {sigma_quanta:.2f} e^2/h")
print(f"conductivity               {sigma_S*1e3:.3f} mS")
print(f"mobility                   {mobility:.0f} cm^2/Vs")
print(f"mobility if tau_q misused  {mobility*tau_q/tau_tr:.0f} cm^2/Vs")
print(f"wave test W/(hbar v)^2     {wave_w:.3f}")
print(f"wave test quantum rate     {wave_q:.5f} v k")
print(f"  formula                  {wave_w/2:.5f} v k")
print(f"wave test transport rate   {wave_tr:.5f} v k")
print(f"  formula                  {wave_w/4:.5f} v k")
print(f"wave test ratio            {wave_q/wave_tr:.2f}")
print(f"ratio, lattice valley K    {lattice_ratio[0]:.5f}")
print(f"ratio, lattice valley K'   {lattice_ratio[1]:.5f}")
print(f"contour warping            {warping*100:.2f} percent")
print(f"ratio, one sublattice      {one_site_ratio:.4f}")
print(f"x = 2 (k_F xi)^2           {x:.4f}")
print(f"ratio, Gaussian range xi   {range_ratio:.4f}")
print(f"tau_q, range xi, Born      {gq*1e15:.1f} fs")
print(f"tau_tr, range xi, Born     {gt*1e15:.1f} fs")
print(f"tau_q, repulsive, exact    {rep_q*1e15:.1f} fs")
print(f"tau_tr, repulsive, exact   {rep_t*1e15:.1f} fs")
print(f"ratio, repulsive, exact    {rep_t/rep_q:.4f}")
print(f"tau_q, attractive, exact   {att_q*1e15:.1f} fs")
print(f"tau_tr, attractive, exact  {att_t*1e15:.1f} fs")
print(f"ratio, attractive, exact   {att_t/att_q:.4f}")
print(f"dielectric constant        {kappa:.2f}")
print(f"screening wavenumber       {q_screen:.3f} nm^-1")
print(f"ratio, screened bare U0    {bt/bq:.3f}")
print(f"charged impurity density   {charged_density*1e14:.1e} cm^-2")
print(f"ratio, charged impurities  {ct/cq:.3f}")
print(f"mobility, charged only     {c_sigma*to_mobility:.0f} cm^2/Vs")
print(f"deformation potential      {deformation:.0f} eV")
print(f"sound velocity             {sound:.1e} m/s")
print(f"phonon W at 300 K          {W_phonon:.5f} eV^2 nm^2")
print(f"phonon W / disorder W      {W_phonon/W:.3f}")
print(f"Bloch-Grueneisen temp.     {bloch_temperature:.0f} K")
print(f"k_B T/E_F at 300 K         {KB*room/e_fermi:.3f}")
print("finished without a failed check")
```

It prints:

```
carrier density            1.00e+12 cm^-2
Dirac velocity             1.00e+06 m/s
scatterer density          4.00e+12 cm^-2
scatterer strength U0      1.00 eV nm^2
scatterer range xi         1.00 nm
scatterer peak potential   0.159 eV
hbar v                     0.6582 eV nm
W = n_i U0^2               0.0400 eV^2 nm^2
Fermi wavenumber           0.1772 nm^-1
1/k_F                      5.64 nm
Fermi energy               0.1167 eV
DOS per spin and valley    0.04286 /(eV nm^2)
mean overlap               0.500000
mean overlap*(1-cos)       0.250000
quantum lifetime           122.2 fs
transport lifetime         244.4 fs
ratio, collision matrix    2.000000
level width hbar/(2 tau_q) 2.69 meV
transport mean free path   244.4 nm
k_F l                      43.3
conductivity               86.65 e^2/h
conductivity               3.357 mS
mobility                   20952 cm^2/Vs
mobility if tau_q misused  10476 cm^2/Vs
wave test W/(hbar v)^2     0.040
wave test quantum rate     0.01968 v k
  formula                  0.02000 v k
wave test transport rate   0.01018 v k
  formula                  0.01000 v k
wave test ratio            1.93
ratio, lattice valley K    1.99984
ratio, lattice valley K'   1.99984
contour warping            1.26 percent
ratio, one sublattice      1.0000
x = 2 (k_F xi)^2           0.0628
ratio, Gaussian range xi   2.0638
tau_q, range xi, Born      126.1 fs
tau_tr, range xi, Born     260.2 fs
tau_q, repulsive, exact    145.8 fs
tau_tr, repulsive, exact   301.4 fs
ratio, repulsive, exact    2.0675
tau_q, attractive, exact   104.7 fs
tau_tr, attractive, exact  215.7 fs
ratio, attractive, exact   2.0590
dielectric constant        2.50
screening wavenumber       0.620 nm^-1
ratio, screened bare U0    1.092
charged impurity density   3.0e+11 cm^-2
ratio, charged impurities  2.553
mobility, charged only     15482 cm^2/Vs
deformation potential      18 eV
sound velocity             2.0e+04 m/s
phonon W at 300 K          0.00441 eV^2 nm^2
phonon W / disorder W      0.110
Bloch-Grueneisen temp.     54 K
k_B T/E_F at 300 K         0.222
finished without a failed check
```
